# Negative correlation energy and the paramagnetic fraction of K centres in nitride: a program that tests the result

```python
"""
Result under test: identical silicon dangling-bond (K) centres in silicon nitride,
in equilibrium at a mean occupancy of one electron, have the paramagnetic fraction
    f = 1 / (1 + exp(-U / 2kT)).
U   = E(K+) + E(K-) - 2 E(K0), relaxed correlation energy (eV)
K+, K0, K- hold 0, 1, 2 electrons; only K0 carries an unpaired spin.
eps = E(K0) - E(K+), first-electron level from the conduction-band edge (eV)
mu  = electron chemical potential (eV); kT = thermal energy (eV)
The independent side enumerates states and finds mu numerically.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import expit, erf, gamma
from scipy.stats import norm

K_EV = const.k / const.e


def fraction(U, kT):
    return expit(U / (2 * kT))


def spin_states(eps, U):
    """Electron numbers and energies of all spin-orbital occupations."""
    pairs = [(up, down) for up in (0, 1) for down in (0, 1)]
    number = np.array([up + down for up, down in pairs])
    energy = np.array([eps * (up + down) + U * up * down for up, down in pairs])
    return number, energy


def charge_probabilities(levels, mu, kT):
    number, energy = levels
    exponent = -(energy - mu * number) / kT
    weight = np.exp(exponent - exponent.max())
    return np.array([weight[number == n].sum() for n in range(3)]) / weight.sum()


def solve_mu(levels, kT, excess=0.0):
    """Chemical potential for mean occupancy 1 + excess."""
    def imbalance(mu):
        p = charge_probabilities(levels, mu, kT)
        return p[2] - p[0] - excess
    return brentq(imbalance, -6.0, 4.0, xtol=1e-14, rtol=1e-14)


def solved_fraction(levels, kT, excess=0.0):
    return charge_probabilities(levels, solve_mu(levels, kT, excess), kT)[1]


# Chosen model parameters
U_bare = 0.6             # eV, repulsion at fixed lattice
stiffness = 400.0        # eV/nm^2
coupling = 20.0          # eV/nm
quantum = 0.060          # eV, vibrational quantum
eps_unrelaxed = -2.0     # eV
density = 1e18           # cm^-3
thickness = 100.0        # nm
permittivity = 7.0       # relative static permittivity
T_room, T_dep = 300.0, 1050.0
kT, kT_dep = K_EV * T_room, K_EV * T_dep

relaxation = coupling**2 / stiffness
U = U_bare - relaxation
eps = eps_unrelaxed + relaxation / 2
mu_mid = eps + U / 2
levels = spin_states(eps, U)

# Electronic formula, including low temperature and both signs of U
for trial_U in (-0.4, -0.1, 0.0, 0.1, 0.4):
    for T in (77.0, 300.0, 1050.0):
        direct = solved_fraction(spin_states(eps, trial_U), K_EV * T)
        assert np.isclose(direct, fraction(trial_U, K_EV * T), rtol=1e-8, atol=0)
cold = solved_fraction(levels, K_EV * 77)
assert np.isclose(cold, np.exp(-abs(U) / (2 * K_EV * 77)), rtol=1e-8, atol=0)

# Quantum lattice: diagonalize the linearly coupled oscillator for each spin state
basis = 160
ladder = np.diag(np.sqrt(np.arange(1, basis)), 1)
displacement = np.sqrt(quantum / (2 * stiffness)) * (ladder + ladder.T)
numbers, energies = [], []
for up in (0, 1):
    for down in (0, 1):
        n = up + down
        H = np.diag(quantum * (np.arange(basis) + 0.5))
        H = H - coupling * (n - 1) * displacement
        electronic = eps_unrelaxed * n + U_bare * up * down
        energies.append(np.linalg.eigvalsh(H) + electronic)
        numbers.append(np.full(basis, n))
vibronic = (np.concatenate(numbers), np.concatenate(energies))
f_vibronic = solved_fraction(vibronic, kT)
mu_vibronic = solve_mu(vibronic, kT)
assert np.isclose(f_vibronic, fraction(U, kT), rtol=1e-7, atol=0)
assert np.isclose(solved_fraction(vibronic, kT_dep), fraction(U, kT_dep), rtol=1e-7)
assert abs(mu_vibronic - mu_mid) < 1e-8

# Occupancy slope, activation energy and mass action
step = 1e-5


def mean_number(mu):
    return charge_probabilities(levels, mu, kT_dep) @ np.arange(3)


slope = (mean_number(mu_mid + step) - mean_number(mu_mid - step)) / (2 * step)
assert np.isclose(kT_dep * slope, 1 - fraction(U, kT_dep), rtol=1e-5)


def log_odds(beta):
    f = solved_fraction(levels, 1 / beta)
    return np.log(f / (1 - f))


beta = 1 / kT
activation = -(log_odds(beta + 0.01) - log_odds(beta - 0.01)) / 0.02
assert np.isclose(activation, -U / 2, rtol=1e-6)
for mu in (mu_mid - 0.15, mu_mid + 0.07):
    p = charge_probabilities(levels, mu, kT_dep)
    assert np.isclose(p[0] * p[2] / p[1]**2, np.exp(-U / kT_dep) / 4, rtol=1e-9)

# Fixed electron number: N electrons on N centres, by polynomial multiplication
site_number, site_energy = spin_states(0.0, U)
site_poly = np.array([np.exp(-site_energy[site_number == n] / kT_dep).sum()
                      for n in range(3)])
N_sites = 120
power = np.array([1.0])
for _ in range(N_sites - 1):
    power = np.convolve(power, site_poly)
full_power = np.convolve(power, site_poly)
f_fixed = site_poly[1] * power[N_sites - 1] / full_power[N_sites]
size_coefficient = N_sites * (f_fixed / fraction(U, kT_dep) - 1)
# Next finite-size term is relatively of order 1/N
assert abs(size_coefficient - 0.5) < 0.01


# Mean occupancy different from one
def unbalanced_fraction(U_value, energy_T, x):
    a = np.exp(-U_value / (2 * energy_T))
    return (1 - x**2) / (1 + np.sqrt(x**2 + a**2 * (1 - x**2)))


excess = 0.1
for trial_U in (-0.4, 0.4):
    for energy_T in (kT, kT_dep):
        direct = solved_fraction(spin_states(eps, trial_U), energy_T, excess)
        assert np.isclose(direct, unbalanced_fraction(trial_U, energy_T, excess),
                          rtol=1e-8, atol=0)

# Unequal vibrations: charged states 20 percent stiffer in frequency
mode_quanta = np.array([1.2, 1.0, 1.2]) * quantum
rungs = np.arange(200)
numbers = np.concatenate([np.full(200, n) for n in levels[0]])
energies = np.concatenate([E + mode_quanta[n] * rungs for n, E in zip(*levels)])
f_modes = solved_fraction((numbers, energies), kT)
Z_modes = 1 / (1 - np.exp(-mode_quanta / kT))
R_modes = np.sqrt(Z_modes[0] * Z_modes[2]) / Z_modes[1]
assert np.isclose(f_modes, 1 / (1 + R_modes * np.exp(-U / (2 * kT))), rtol=1e-8)


# Unlike centres: d is the distance of a centre's pair midpoint from mu
def site_fraction(d, U_value, energy_T):
    y = d / energy_T
    log_cosh = np.logaddexp(y, -y) - np.log(2)
    return expit(U_value / (2 * energy_T) - log_cosh)


spread = 0.1
centres = [(d, u) for d in np.linspace(-0.2, 0.2, 9) for u in np.linspace(-0.7, 0.1, 5)]
centre_levels = [spin_states(mu_mid + d - u / 2, u) for d, u in centres]


def ensemble(mu):
    return np.mean([charge_probabilities(c, mu, kT) for c in centre_levels], axis=0)


common_mu = brentq(lambda m: ensemble(m)[2] - ensemble(m)[0], -2.3, -1.2, xtol=1e-13)
formula_mean = np.mean([site_fraction(d, u, kT) for d, u in centres])
assert np.isclose(ensemble(common_mu)[1], formula_mean, rtol=1e-7)

z = np.linspace(-8, 8, 20001)
gauss = norm.pdf(z)
gauss /= gauss.sum()
f_level_spread = gauss @ site_fraction(spread * z, U, kT)
f_U_spread = gauss @ site_fraction(0.0, U + spread * z, kT)
zc = np.linspace(-8, 8, 801)
gc = norm.pdf(zc)
gc /= gc.sum()
f_both = gc @ site_fraction(spread * zc[:, None], U + spread * zc[None, :], kT) @ gc
kT_cold = K_EV * 4.0
floor_share = norm.sf(-U / spread)
f_floor = gauss @ site_fraction(0.0, U + spread * z, kT_cold)
assert np.isclose(f_floor, floor_share, rtol=0.01)      # finite-temperature remainder
positive_limit = erf(-U / (2 * np.sqrt(2) * spread))
f_positive_cold = gauss @ site_fraction(spread * z, -U, kT_cold)
assert np.isclose(f_positive_cold, positive_limit, rtol=1e-3)

# Rough sizes of the other neglected effects. The Coulomb factor counts a single pair
# of charges. The emission and tunnelling estimates leave out lattice barriers, and
# the freezing estimate also leaves out recapture, which would raise the frozen f.
f_room = fraction(U, kT)
n_m3 = density * 1e6
t_m = thickness * 1e-9
areal = density * thickness * 1e-7
eps_abs = permittivity * const.epsilon_0
spacing = n_m3**(-1 / 3)
coulomb = const.e / (4 * np.pi * eps_abs * spacing)
coulomb_factor = fraction(U - coulomb, kT) / f_room
edge_field = const.e * excess * n_m3 * t_m / (2 * eps_abs) / 1e8
mid_potential = const.e * excess * n_m3 * t_m**2 / (8 * eps_abs)
magnetic_field = 0.35
zeeman = const.value("Bohr magneton") * magnetic_field / (const.k * T_room)
zeeman_change = np.cosh(zeeman) - 1
mass = 0.5 * const.m_e
N_band = 2 * (2 * np.pi * mass * const.k * T_dep / const.h**2)**1.5 * 1e-6
carriers = N_band * np.exp(mu_mid / kT_dep)
attempt = 1e13
cooling_time = 1e3
emission_time = np.exp(-eps / kT) / attempt
T_freeze = -eps / (K_EV * np.log(attempt * cooling_time))
f_frozen = fraction(U, K_EV * T_freeze)
decay = np.sqrt(2 * mass * (-eps) * const.e) / const.hbar
neighbour = gamma(4 / 3) * (3 / (4 * np.pi * n_m3))**(1 / 3)
tunnel_time = np.exp(2 * decay * neighbour) / attempt
reach = np.log(attempt * cooling_time) / (2 * decay)
share_in_reach = 1 - np.exp(-4 * np.pi / 3 * n_m3 * reach**3)
esr_floor = 1e11

print(f"Bare repulsion: {U_bare:.2f} eV; relaxation L^2/K: {relaxation:.2f} eV")
print(f"Stiffness K: {stiffness:.0f} eV/nm^2; coupling L: {coupling:.0f} eV/nm")
print(f"Lattice shift per electron L/K: {coupling/stiffness:.3f} nm")
print(f"Vibrational quantum: {quantum:.3f} eV")
print(f"Relaxed correlation energy U: {U:.2f} eV")
print(f"Level eps: {eps:.2f} eV; midpoint mu: {mu_mid:.2f} eV (from band edge)")
print(f"mu from diagonalized lattice model, 300 K: {mu_vibronic:.6f} eV")
print(f"f from diagonalized lattice model, 300 K: {f_vibronic:.4e}")
print(f"kT at 300 K: {kT:.5f} eV; U/2kT: {U/(2*kT):.3f}")
for T in (77.0, 300.0, 600.0, 1050.0):
    e = K_EV * T
    print(f"T={T:.0f} K: f(U={U:.1f} eV)={fraction(U,e):.3e}, "
          f"f(0)={fraction(0.0,e):.2f}, f(+{-U:.1f} eV)={fraction(-U,e):.6f}")
print(f"Activation energy of f/(1-f): {activation:.4f} eV")
print(f"Fixed-number f, N={N_sites}, 1050 K: {f_fixed:.5f}")
print(f"N times relative finite-size correction: {size_coefficient:.4f}")
print(f"K-centre density: {density:.1e} cm^-3; film: {thickness:.0f} nm")
print(f"All K centres per area: {areal:.2e} cm^-2")
print(f"Equilibrium spins per area, 300 K: {areal*f_room:.2e} cm^-2")
print(f"Rough spin-resonance floor (input): {esr_floor:.0e} cm^-2")
print(f"Spread of midpoint or U, taken as independent (input): {spread:.2f} eV")
print(f"f with midpoint spread, 300 K: {f_level_spread:.3e}")
print(f"f with U spread, 300 K: {f_U_spread:.3e}")
print(f"f with both spreads, 300 K: {f_both:.3e}")
print(f"Share of centres with U>0 (T=0 limit): {floor_share:.3e}")
print(f"f with U spread at 4 K: {f_floor:.3e}")
print(f"T=0 f for U=+{-U:.1f} eV with midpoint spread: {positive_limit:.4f}")
print(f"Relative permittivity: {permittivity:.1f}; spacing: {spacing*1e9:.2f} nm")
print(f"Coulomb energy at spacing: {coulomb:.4f} eV; f factor: {coulomb_factor:.3f}")
print(f"Charged-state frequency ratio: {mode_quanta[0]/quantum:.2f}")
print(f"Vibrational R: {R_modes:.4f}; f factor: {f_modes/f_room:.4f}")
print(f"Occupancy excess x (input): {excess:.2f}")
print(f"f at this x, U<0, 300 K: {unbalanced_fraction(U,kT,excess):.4e}")
print(f"f at this x, U>0, 300 K: {unbalanced_fraction(-U,kT,excess):.4f}")
print(f"Edge field at this x: {edge_field:.3f} MV/cm")
print(f"Mid-film potential size at this x: {mid_potential:.3f} V")
print(f"Zeeman relative change, {magnetic_field:.2f} T, 300 K: {zeeman_change:.2e}")
print(f"Effective mass (input): {mass/const.m_e:.2f} electron masses")
print(f"Band electrons at 1050 K: {carriers:.2e} cm^-3")
print(f"Attempt rate: {attempt:.0e} s^-1; cooling time: {cooling_time:.0f} s")
print(f"Thermal emission time at 300 K: {emission_time:.2e} s")
print(f"Freezing temperature (low estimate): {T_freeze:.0f} K; frozen f: {f_frozen:.3e}")
print(f"Frozen spins per area (low estimate): {areal*f_frozen:.2e} cm^-2")
print(f"Tunnelling decay constant: {decay*1e-9:.3f} nm^-1")
print(f"Mean nearest-neighbour distance: {neighbour*1e9:.2f} nm")
print(f"Tunnelling time at that distance: {tunnel_time:.2e} s")
print(f"Tunnelling reach in cooling time: {reach*1e9:.2f} nm")
print(f"Share of centres with a neighbour in reach: {share_in_reach:.3f}")
print("finished without a failed check")
```

Running it gives:

```
Bare repulsion: 0.60 eV; relaxation L^2/K: 1.00 eV
Stiffness K: 400 eV/nm^2; coupling L: 20 eV/nm
Lattice shift per electron L/K: 0.050 nm
Vibrational quantum: 0.060 eV
Relaxed correlation energy U: -0.40 eV
Level eps: -1.50 eV; midpoint mu: -1.70 eV (from band edge)
mu from diagonalized lattice model, 300 K: -1.700000 eV
f from diagonalized lattice model, 300 K: 4.3647e-04
kT at 300 K: 0.02585 eV; U/2kT: -7.736
T=77 K: f(U=-0.4 eV)=8.122e-14, f(0)=0.50, f(+0.4 eV)=1.000000
T=300 K: f(U=-0.4 eV)=4.365e-04, f(0)=0.50, f(+0.4 eV)=0.999564
T=600 K: f(U=-0.4 eV)=2.047e-02, f(0)=0.50, f(+0.4 eV)=0.979531
T=1050 K: f(U=-0.4 eV)=9.882e-02, f(0)=0.50, f(+0.4 eV)=0.901178
Activation energy of f/(1-f): 0.2000 eV
Fixed-number f, N=120, 1050 K: 0.09923
N times relative finite-size correction: 0.5012
K-centre density: 1.0e+18 cm^-3; film: 100 nm
All K centres per area: 1.00e+13 cm^-2
Equilibrium spins per area, 300 K: 4.36e+09 cm^-2
Rough spin-resonance floor (input): 1e+11 cm^-2
Spread of midpoint or U, taken as independent (input): 0.10 eV
f with midpoint spread, 300 K: 1.316e-04
f with U spread, 300 K: 2.652e-03
f with both spreads, 300 K: 8.150e-04
Share of centres with U>0 (T=0 limit): 3.167e-05
f with U spread at 4 K: 3.171e-05
T=0 f for U=+0.4 eV with midpoint spread: 0.9545
Relative permittivity: 7.0; spacing: 10.00 nm
Coulomb energy at spacing: 0.0206 eV; f factor: 0.672
Charged-state frequency ratio: 1.20
Vibrational R: 0.9611; f factor: 1.0404
Occupancy excess x (input): 0.10
f at this x, U<0, 300 K: 4.3429e-04
f at this x, U>0, 300 K: 0.9000
Edge field at this x: 0.129 MV/cm
Mid-film potential size at this x: 0.323 V
Zeeman relative change, 0.35 T, 300 K: 3.07e-07
Effective mass (input): 0.50 electron masses
Band electrons at 1050 K: 4.02e+11 cm^-3
Attempt rate: 1e+13 s^-1; cooling time: 1000 s
Thermal emission time at 300 K: 1.58e+12 s
Freezing temperature (low estimate): 472 K; frozen f: 7.303e-03
Frozen spins per area (low estimate): 7.30e+10 cm^-2
Tunnelling decay constant: 4.437 nm^-1
Mean nearest-neighbour distance: 5.54 nm
Tunnelling time at that distance: 2.23e+08 s
Tunnelling reach in cooling time: 4.15 nm
Share of centres with a neighbour in reach: 0.259
finished without a failed check
```
